# Zero-Moment Fields of Hyperfine Doublets and the Measurement of Nuclear Spin: test program

```python
"""
Result under test: for an atom with J = 1/2, nuclear spin I and hyperfine
constant A > 0 in a field B, both states of a doublet with the same negative m
(|m| <= I - 1/2) have zero moment -dE/dB at x = -2m/(2I+1), where their gap is
minimal, if the small nuclear term g_I is neglected; two or more resulting
peaks of an atomic-beam signal reveal I.
H = A I.J + mu_B B (g_J J_z + g_I I_z), m = m_I + m_J,
DW = A (I + 1/2) zero-field splitting, x = (g_J - g_I) mu_B B / DW.
Energies divided by h in GHz, fields in tesla, moments in Bohr magnetons.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks, peak_widths

MU_J = const.physical_constants["Bohr magneton"][0]     # J/T
MU = MU_J / const.h / 1e9                              # GHz/T
G_J, A0 = 2.0, 1.0
T_OVEN, L_MAG, L_DRIFT = 600.0, 0.5, 0.5               # K, m, m
GRAD_LENGTH, HALF_WIDTH = 5e-3, 1e-5                   # m, m


def spin(s):
    m = s - np.arange(int(round(2 * s + 1)))
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), plus


def operators(I):
    iz, ip = spin(I)
    jz, jp = spin(0.5)
    Iz, Jz = np.kron(iz, np.eye(2)), np.kron(np.eye(len(iz)), jz)
    IJ = np.kron(iz, jz) + 0.5 * (np.kron(ip, jp.T) + np.kron(ip.T, jp))
    return IJ, Iz, Jz


def levels(I, m, B, A=A0, g_I=0.0):
    """Energies, moments and weights of m_J=+1/2 for all states of given m."""
    IJ, Iz, Jz = operators(I)
    pick = np.where(np.isclose(np.diag(Iz + Jz), m))[0]
    block = np.ix_(pick, pick)
    zeeman = np.diag(G_J * Jz + g_I * Iz)[pick]
    B = np.atleast_1d(B).astype(float)
    H = A * IJ[block] + MU * B[:, None, None] * np.diag(zeeman)
    E, V = np.linalg.eigh(H)
    moment = -np.einsum("bik,i,bik->bk", V, zeeman, V)
    up = np.einsum("bik,i,bik->bk", V, np.diag(Jz)[pick] + 0.5, V)
    return E, moment, up


def gap(I, m, B, A=A0, g_I=0.0):
    E = levels(I, m, B, A, g_I)[0][0]
    return E[1] - E[0]


def slope_moment(I, m, B, k, g_I=0.0):
    """Moment from the finite-difference slope of the energy."""
    d = 1e-5
    E = levels(I, m, np.array([B - d, B + d]), A0, g_I)[0][:, k]
    return -(E[1] - E[0]) / (2 * d) / MU


def all_m(I):
    return np.arange(-(I + 0.5), I + 0.6, 1.0)


# Conservation of m, and the energy formula including the nuclear term
g_nuc = -5e-4
for I in (0.5, 1.0, 2.0, 2.5, 3.5):
    IJ, Iz, Jz = operators(I)
    Fz = Iz + Jz
    assert np.allclose(IJ @ Fz, Fz @ IJ)
    for m in all_m(I)[1:-1]:
        for B in (0.01, 0.05, 0.2):
            DW = A0 * (I + 0.5)
            x = (G_J - g_nuc) * MU * B / DW
            root = np.sqrt(1 + 4 * m * x / (2 * I + 1) + x * x)
            E_formula = (-A0 / 4 + g_nuc * MU * m * B
                         + 0.5 * DW * root * np.array([-1, 1]))
            assert np.allclose(levels(I, m, B, A0, g_nuc)[0][0], E_formula,
                               atol=1e-11)
            c = 2 * m / (2 * I + 1)
            x0 = G_J * MU * B / DW
            mu_up = -G_J / 2 * (x0 + c) / np.sqrt(1 + 2 * c * x0 + x0**2)
            assert abs(slope_moment(I, m, B, 1) - mu_up) < 1e-5
            assert abs(slope_moment(I, m, B, 0) + mu_up) < 1e-5

# Zero moments and minimal gaps, located numerically
for I in (1.0, 1.5, 2.0, 2.5, 3.0, 3.5):
    for m in all_m(I)[1:-1]:
        if m > -0.25:
            continue
        DW = gap(I, m, 0.0)
        x_rule = -2 * m / (2 * I + 1)
        to_x = G_J * MU / DW
        for k in (0, 1):
            Bz = brentq(lambda b: slope_moment(I, m, b, k), 1e-4, 0.4)
            assert abs(Bz * to_x - x_rule) < 1e-6
        best = minimize_scalar(lambda b: gap(I, m, b), bounds=(0, 0.4),
                               method="bounded", options={"xatol": 1e-9})
        assert abs(best.x * to_x - x_rule) < 1e-5
        assert abs(best.fun - DW * np.sqrt(1 - x_rule**2)) < 1e-8
        assert np.allclose(levels(I, m, Bz)[2], 0.5, atol=1e-5)

# Number of zeros at nonzero field, and the unpaired stretched state
B_scan = np.linspace(0.0007, 0.5, 3001)
zero_count = {}
for I in (0.0, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 3.5):
    count = 0
    for m in all_m(I):
        moment = levels(I, m, B_scan)[1][:, -1]
        count += int(np.sum(moment[1:] * moment[:-1] < 0))
    zero_count[I] = count
    assert count == int(np.floor(I))
    assert np.allclose(levels(I, -(I + 0.5), B_scan)[1], G_J / 2)

# Negative A: the zero at positive field belongs to positive m
B_neg = brentq(lambda b: levels(2.5, 1.0, b, -A0)[1][0, 1], 1e-4, 0.4)
assert abs(G_J * MU * B_neg - A0) < 1e-8
neg_m = levels(2.5, -1.0, B_scan, -A0)[1][:, 1]
assert np.all(neg_m[1:] * neg_m[:-1] > 0)

# Small separation of the two zeros by the nuclear Zeeman term
I_ex, m_ex = 2.5, -1.0
DW_ex = gap(I_ex, m_ex, 0.0)
c_ex = 2 * m_ex / (2 * I_ex + 1)
nuclear_zero = []
for k, sign in ((0, 1), (1, -1)):
    Bz = brentq(lambda b: levels(I_ex, m_ex, b, A0, g_nuc)[1][0, k],
                0.01, 0.1, xtol=1e-14)
    s = sign * 2 * g_nuc * m_ex / (G_J - g_nuc)
    x_formula = -c_ex + s * np.sqrt((1 - c_ex**2) / (1 - s**2))
    assert abs((G_J - g_nuc) * MU * Bz / DW_ex - x_formula) < 1e-9
    nuclear_zero.append(Bz)
best = minimize_scalar(lambda b: gap(I_ex, m_ex, b, A0, g_nuc),
                       bounds=(0, 0.2), method="bounded",
                       options={"xatol": 1e-10})
assert abs((G_J - g_nuc) * MU * best.x / DW_ex + c_ex) < 1e-6

# Beam signal on the axis: thermal beam, horizontal gradient B / GRAD_LENGTH,
# gravity and the nuclear Zeeman term left out
GEOMETRY = L_MAG * (L_MAG / 2 + L_DRIFT)


def thermal_ratio(moment, B):
    """Deflection at M v^2 = 2 k T, divided by the detector half-width."""
    force = np.abs(moment) * MU_J * B / GRAD_LENGTH
    return force * GEOMETRY / (2 * const.k * T_OVEN) / HALF_WIDTH


def beam_signal(I, B, A=A0):
    parts = []
    for m in all_m(I):
        y = thermal_ratio(levels(I, m, B, A)[1], B[:, None])
        parts.append((1 + y) * np.exp(-y))
    return np.concatenate(parts, axis=1).mean(axis=1)


# Transmission formula against trajectories in the nonuniform field
B1 = A0 / (G_J * MU)
B_test = 1.03 * B1
B_table = np.linspace(0.5 * B1, 2 * B1, 6001)
mu_table = levels(I_ex, m_ex, B_table)[1][:, 1]
y_test = thermal_ratio(levels(I_ex, m_ex, B_test)[1][0, 1], B_test)
fraction_formula = (1 + y_test) * np.exp(-y_test)
fraction_path = []
for mass_number in (40, 100):
    mass = mass_number * const.atomic_mass
    t = (np.arange(4000) + 0.5) * 5 / 4000
    speed = t * np.sqrt(2 * const.k * T_OVEN / mass)
    weight = 2 * t**3 * np.exp(-t**2) * 5 / 4000
    z, vz = np.zeros_like(t), np.zeros_like(t)
    dt = L_MAG / speed / 300
    for _ in range(300):
        z = z + 0.5 * dt * vz
        mu_here = np.interp(B_test * (1 + z / GRAD_LENGTH), B_table, mu_table)
        vz = vz + dt * mu_here * MU_J * B_test / GRAD_LENGTH / mass
        z = z + 0.5 * dt * vz
    z = z + vz * L_DRIFT / speed
    fraction_path.append(weight[np.abs(z) < HALF_WIDTH].sum())
# tolerance: field change along the path and finite speed grid
assert np.allclose(fraction_path, fraction_formula, atol=0.02)
assert abs(fraction_path[0] - fraction_path[1]) < 0.003

# Scans of the beam signal and the spin read from them
B_grid = np.arange(0.001, 0.160, 1e-5)
y_half = brentq(lambda y: (1 + y) * np.exp(-y) - 0.5, 0.1, 10)
scans = {}
for I in (2.0, 2.5, 3.5):
    S = beam_signal(I, B_grid)
    assert np.allclose(S, beam_signal(I, B_grid, -A0), atol=1e-9)
    top, _ = find_peaks(S, prominence=0.05)
    fields, heights = B_grid[top], S[top]
    widths = peak_widths(S, top, rel_height=0.5)[0] * 1e-5
    first = 0.5 if I % 1 == 0 else 1.0
    m_abs = np.arange(first, I, 1.0)
    assert len(fields) == len(m_abs)
    assert np.allclose(fields, m_abs * B1, atol=1e-4)
    ratio = fields[1] / fields[0]
    I_count = len(fields) + (0.0 if abs(ratio - 3) < 0.5 else 0.5)
    I_height = (1 / heights[-1] - 1) / 2
    assert I_count == I and abs(I_height - I) < 0.05
    A_read = G_J * MU * (fields[1] - fields[0])
    assert abs(A_read - A0) < 0.005
    c = 2 * m_abs / (2 * I + 1)
    y_full = thermal_ratio(G_J / 2, m_abs * B1)
    width_rule = (2 * y_half * np.sqrt(1 - c**2) / y_full
                  * A0 * (I + 0.5) / (G_J * MU))
    if I == I_ex:
        assert np.allclose(widths, width_rule, rtol=0.05)
        widths_ex, rule_ex = widths, width_rule
    scans[I] = (fields, heights, ratio, I_count, I_height, A_read)

third = np.array([3 * B1])
missing, present = beam_signal(2.5, third)[0], beam_signal(3.5, third)[0]
assert missing < 0.01 and present > 0.12
assert widths_ex[0] > 10 * abs(nuclear_zero[1] - nuclear_zero[0])

print(f"Model: g_J = {G_J:.1f}, A/h = {A0:.3f} GHz, g_I = {g_nuc:.1e}")
print(f"mu_B/h = {MU:.5f} GHz/T")
print(f"Peak spacing A/(g_J mu_B) = {1e3 * B1:.3f} mT")
print(f"I = 5/2: zero-field splitting DW/h = {DW_ex:.4f} GHz")
for m in (-1.0, -2.0):
    Bz = -m * B1
    print(f"I = 5/2, m = {m:.0f}: x = {G_J * MU * Bz / DW_ex:.4f}, "
          f"B = {1e3 * Bz:.2f} mT, minimal gap/h = {gap(2.5, m, Bz):.4f} GHz")
for factor in (0, 1, 2, 4):
    mu = levels(I_ex, m_ex, factor * B1)[1][0]
    print(f"I = 5/2, m = -1, B = {1e3 * factor * B1:.2f} mT: moment upper "
          f"{mu[1] + 0.0:.4f}, lower {mu[0] + 0.0:.4f} mu_B")
print(f"With g_I, m = -1: zero of lower state {1e3 * nuclear_zero[0]:.3f} mT,"
      f" of upper state {1e3 * nuclear_zero[1]:.3f} mT")
print(f"With g_I, m = -1: gap minimum at {1e3 * best.x:.3f} mT")
print("Number of zero-moment fields above B = 0:")
for I, count in zero_count.items():
    print(f"  I = {I:.1f}: {count}")
print(f"Oven {T_OVEN:.0f} K, magnet {L_MAG:.2f} m, drift {L_DRIFT:.2f} m")
print(f"Gradient = B/({1e3 * GRAD_LENGTH:.1f} mm), detector half-width "
      f"{1e3 * HALF_WIDTH:.3f} mm")
print(f"Gradient at first I = 5/2 peak = {B1 / GRAD_LENGTH:.3f} T/m")
deflection = thermal_ratio(1.0, B1) * HALF_WIDTH
print(f"Deflection there for 1 mu_B at M v^2 = 2kT: {1e3 * deflection:.3f} mm")
print(f"Trajectory test at B = {1e3 * B_test:.2f} mT: y = {y_test:.3f}, "
      f"formula {fraction_formula:.3f}")
print(f"  trajectories: {fraction_path[0]:.3f} (mass 40 u), "
      f"{fraction_path[1]:.3f} (mass 100 u)")
for I, (fields, heights, ratio, I_count, I_height, A_read) in scans.items():
    print(f"Scan for I = {I:.1f}: peaks at "
          + ", ".join(f"{1e3 * b:.2f}" for b in fields) + " mT")
    print("  heights (fraction of full beam): "
          + ", ".join(f"{h:.4f}" for h in heights))
    print(f"  second/first field = {ratio:.3f}, I from count and ratio = "
          f"{I_count:.1f}")
    print(f"  I from last height = {I_height:.3f}, "
          f"|A|/h from spacing = {A_read:.4f} GHz")
print(f"Half-height root of (1+y)exp(-y) = 1/2: y = {y_half:.4f}")
print("I = 5/2 peak full widths: scan "
      + ", ".join(f"{1e3 * w:.3f}" for w in widths_ex) + " mT; formula "
      + ", ".join(f"{1e3 * w:.3f}" for w in rule_ex) + " mT")
print(f"Signal at {3e3 * B1:.2f} mT: I = 5/2 {missing:.2e}, "
      f"I = 7/2 {present:.4f} of full beam")
print("every check passed")
```

Printed output:

```
Model: g_J = 2.0, A/h = 1.000 GHz, g_I = -5.0e-04
mu_B/h = 13.99624 GHz/T
Peak spacing A/(g_J mu_B) = 35.724 mT
I = 5/2: zero-field splitting DW/h = 3.0000 GHz
I = 5/2, m = -1: x = 0.3333, B = 35.72 mT, minimal gap/h = 2.8284 GHz
I = 5/2, m = -2: x = 0.6667, B = 71.45 mT, minimal gap/h = 2.2361 GHz
I = 5/2, m = -1, B = 0.00 mT: moment upper 0.3333, lower -0.3333 mu_B
I = 5/2, m = -1, B = 35.72 mT: moment upper 0.0000, lower 0.0000 mu_B
I = 5/2, m = -1, B = 71.45 mT: moment upper -0.3333, lower 0.3333 mu_B
I = 5/2, m = -1, B = 142.90 mT: moment upper -0.7276, lower 0.7276 mu_B
With g_I, m = -1: zero of lower state 35.765 mT, of upper state 35.664 mT
With g_I, m = -1: gap minimum at 35.715 mT
Number of zero-moment fields above B = 0:
  I = 0.0: 0
  I = 0.5: 0
  I = 1.0: 1
  I = 1.5: 1
  I = 2.0: 2
  I = 2.5: 2
  I = 3.0: 3
  I = 3.5: 3
Oven 600 K, magnet 0.50 m, drift 0.50 m
Gradient = B/(5.0 mm), detector half-width 0.010 mm
Gradient at first I = 5/2 peak = 7.145 T/m
Deflection there for 1 mu_B at M v^2 = 2kT: 1.500 mm
Trajectory test at B = 36.80 mT: y = 1.638, formula 0.513
  trajectories: 0.516 (mass 40 u), 0.516 (mass 100 u)
Scan for I = 2.0: peaks at 17.86, 53.59 mT
  heights (fraction of full beam): 0.2000, 0.2000
  second/first field = 3.001, I from count and ratio = 2.0
  I from last height = 2.000, |A|/h from spacing = 1.0002 GHz
Scan for I = 2.5: peaks at 35.72, 71.45 mT
  heights (fraction of full beam): 0.1667, 0.1667
  second/first field = 2.000, I from count and ratio = 2.5
  I from last height = 2.500, |A|/h from spacing = 1.0002 GHz
Scan for I = 3.5: peaks at 35.72, 71.45, 107.17 mT
  heights (fraction of full beam): 0.1250, 0.1250, 0.1250
  second/first field = 2.000, I from count and ratio = 3.5
  I from last height = 3.500, |A|/h from spacing = 1.0002 GHz
Half-height root of (1+y)exp(-y) = 1/2: y = 1.6783
I = 5/2 peak full widths: scan 2.266, 0.894 mT; formula 2.261, 0.894 mT
Signal at 107.17 mT: I = 5/2 5.20e-79, I = 7/2 0.1250 of full beam
every check passed
```
